# Avrami exponents for square-root domain growth, with and without phantom nuclei: verification in Python

```python
"""Result under test: domains of radius sqrt(kappa*age) in d dimensions give
  pre-existing nuclei (density n):  X = 1-exp(-n w_d (kappa t)^(d/2))
  constant nucleation rate I:       X = 1-exp(-Xe),
      Xe = I w_d kappa^(d/2) t^(1+d/2)/(1+d/2),
the second being exact only if phantom nuclei (born in switched material) count.
Without phantoms X is lower by D, with 0 <= D <= c_d Xe^2.
X: switched fraction, Xe: extended volume, w_d: unit-ball volume, t: time.
Sampling tests use kappa = n = I = 1; the film example uses nm and ns.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import betainc, gamma

rng = np.random.default_rng(20)


def unit_ball(d):
    return np.pi ** (d / 2) / gamma(d / 2 + 1)


def real_nuclei(x, birth, power, reach, box=None):
    """Mark nuclei not born inside an earlier real domain (births sorted)."""
    pairs = cKDTree(x, boxsize=box).query_pairs(reach, output_type="ndarray")
    pairs = np.sort(pairs, axis=1)
    gap = x[pairs[:, 0]] - x[pairs[:, 1]]
    if box is not None:
        gap -= box * np.round(gap / box)
    age = birth[pairs[:, 1]] - birth[pairs[:, 0]]
    hits = pairs[np.sqrt((gap ** 2).sum(axis=1)) < age ** power]
    hits = hits[np.argsort(hits[:, 1], kind="stable")]
    real = [True] * len(x)
    for older, younger in hits.tolist():
        if real[older]:
            real[younger] = False
    return np.array(real)


def first_switch(x, birth, probes, box):
    """Minimum over nuclei of birth + distance^2, as a nearest-point search."""
    d = x.shape[1]
    tree = cKDTree(np.column_stack([x, np.sqrt(birth)]),
                   boxsize=np.array([box] * d + [0.0]))
    dist, _ = tree.query(np.column_stack([probes, np.zeros(len(probes))]))
    return dist ** 2


def sampled_exponent(times):
    """Avrami slope between 10 % and 90 % switched."""
    t10, t90 = np.quantile(times, [0.1, 0.9])
    return np.log(np.log(0.1) / np.log(0.9)) / np.log(t90 / t10)


def overtaking_coefficient(d):
    """c_d by quadrature over the overlap volume of two balls."""
    node, weight = np.polynomial.legendre.leggauss(60)
    theta = (node[:, None] + 1) * np.pi / 4
    r1, r2 = np.sin(theta), np.cos(theta)
    width = r1 + r2 - 1
    rho = 1 + width * (node[None, :] + 1) / 2
    plane = (rho ** 2 + r1 ** 2 - r2 ** 2) / (2 * rho)

    def cap(r, h):
        arg = np.clip(1 - (h / r) ** 2, 0, 1)
        return 0.5 * unit_ball(d) * r ** d * betainc((d + 1) / 2, 0.5, arg)

    lens = cap(r1, plane) + cap(r2, rho - plane)
    inner = (d * unit_ball(d) * rho ** (d - 1) * lens * weight).sum(axis=1)
    inner *= width[:, 0] / 2
    j_d = (inner * np.sin(2 * theta[:, 0]) * weight).sum() * np.pi / 4
    return (d + 2) * j_d / (4 * unit_ball(d) ** 2)


def random_in_ball(count, d):
    g = rng.normal(size=(count, d))
    g /= np.sqrt((g ** 2).sum(axis=1))[:, None]
    return g * rng.random(count)[:, None] ** (1 / d)


def sampled_coefficient(d, count=600000):
    """c_d by random pairs of nuclei, without any overlap formula."""
    u = rng.random(count)
    y = random_in_ball(count, d) * np.sqrt(u)[:, None]
    x = y + random_in_ball(count, d) * np.sqrt(1 - u)[:, None]
    outside = (x ** 2).sum(axis=1) > 1
    return (d + 2) / 4 * np.mean((u * (1 - u)) ** (d / 2) * outside)


def union_length(centre, half):
    order = np.argsort(centre - half)
    start = (centre - half)[order]
    end = np.maximum.accumulate((centre + half)[order])
    before = np.concatenate([[-np.inf], end[:-1]])
    return np.maximum(0, end - np.maximum(start, before)).sum()


def phantom_excess_1d(power, time, count):
    """Extra switched fraction due to phantoms, for radius = age^power."""
    length = count / time
    birth = np.sort(rng.random(count) * time)
    x = rng.random(count) * length
    real = real_nuclei(x[:, None], birth, power, time ** power)
    half = (time - birth) ** power
    excess = union_length(x, half) - union_length(x[real], half[real])
    return excess / length, int((~real).sum())


# ---- sampled switching in one, two and three dimensions
COUNT, PROBES = 100000, 100000
lost_at_one = {}
print("Sampled Avrami exponents, slope from 10 to 90 % switched")
for d in (1, 2, 3):
    box = COUNT ** (1 / d)
    sites = rng.random((COUNT, d)) * box
    probes = rng.random((PROBES, d)) * box
    times = first_switch(sites, np.zeros(COUNT), probes, box)
    slope_pre = sampled_exponent(times)
    assert abs(slope_pre / (d / 2) - 1) < 0.025
    for xe in (0.3, 1.0, 2.0):
        t = (xe / unit_ball(d)) ** (2 / d)
        assert abs(np.mean(times < t) - (1 - np.exp(-xe))) < 0.01

    order = 1 + d / 2
    amplitude = unit_ball(d) / order
    t_end = (3 / amplitude) ** (1 / order)
    box = (COUNT / t_end) ** (1 / d)
    sites = rng.random((COUNT, d)) * box
    birth = np.sort(rng.random(COUNT) * t_end)
    probes = rng.random((PROBES, d)) * box
    real = real_nuclei(sites, birth, 0.5, np.sqrt(t_end), box)
    t_all = first_switch(sites, birth, probes, box)
    t_real = first_switch(sites[real], birth[real], probes, box)
    slope_all, slope_real = sampled_exponent(t_all), sampled_exponent(t_real)
    assert abs(slope_all / order - 1) < 0.025
    assert slope_real < slope_all
    c_d = overtaking_coefficient(d)
    assert abs(sampled_coefficient(d) / c_d - 1) < 0.04
    for xe in (0.3, 1.0, 2.0):
        t = (xe / amplitude) ** (1 / order)
        assert abs(np.mean(t_all < t) - (1 - np.exp(-xe))) < 0.01
        lost = np.mean(t_all < t) - np.mean(t_real < t)
        assert 0 <= lost <= c_d * xe ** 2 + 5 * np.sqrt(c_d * xe ** 2 / PROBES)
        if xe == 1.0:
            lost_at_one[d] = lost
    print(f"d={d} pre-existing: sampled {slope_pre:.3f}, derived {d/2:.1f}")
    print(f"d={d} constant rate: with phantoms {slope_all:.3f}, "
          f"without {slope_real:.3f}, derived {order:.1f}")
    print(f"d={d} c_d = {c_d:.5f}; lost fraction D at Xe=1: "
          f"{lost_at_one[d]:.4f}")

# ---- early-time limit of the loss, and the constant-speed control
c_1 = 3 * np.pi / 64 - 1 / 8
assert abs(overtaking_coefficient(1) - c_1) < 1e-6
xe_small = 0.05
excess, phantoms = phantom_excess_1d(0.5, (0.75 * xe_small) ** (2 / 3), 600000)
early_ratio = excess / (c_1 * xe_small ** 2)
assert 0.82 < early_ratio < 1.06   # sampling error plus a correction of order Xe
linear_excess, linear_phantoms = phantom_excess_1d(1.0, np.sqrt(0.5), 100000)
assert linear_phantoms > 1000 and abs(linear_excess) < 1e-9
print(f"d=1, Xe={xe_small}: D/(c_1 Xe^2) = {early_ratio:.3f}")
print(f"Constant speed, d=1: {linear_phantoms} phantoms, "
      f"|D| below 1e-9: {abs(linear_excess) < 1e-9}")

# ---- film capacitor, d = 2; rough typical values, lengths nm, times ns
kappa, density, rate = 20.0, 2.5e-5, 4.0e-8
thickness, pad, field = 100.0, 5000.0, 0.3           # nm, nm, MV/cm
reversed_p = 60.0                                    # uC/cm2
t0 = {"pre": 1 / (np.pi * density * kappa),
      "rate": np.sqrt(2 / (np.pi * rate * kappa))}
power_of = {"pre": 1, "rate": 2}
name = {"pre": "Pre-existing", "rate": "Constant rate"}
voltage = field * 1e8 * thickness * 1e-9
print("Film example (rough PZT-like values)")
print(f"kappa = {kappa:.0f} nm2/ns; nuclei = {density*1e6:.0f} per um2")
print(f"Nucleation rate = {rate*1e9:.0f} per um2 per us")
print(f"Thickness {thickness:.0f} nm, pad side {pad/1000:.0f} um")
print(f"Field {field:.1f} MV/cm, voltage {voltage:.1f} V")
print(f"Reversed polarization {reversed_p:.0f} uC/cm2")
peak = {}
for case in ("pre", "rate"):
    m, tc = power_of[case], t0[case]
    t1, t50, t90 = [tc * (-np.log(1 - f)) ** (1 / m) for f in (0.01, 0.5, 0.9)]
    grid = np.linspace(0, 3 * tc, 30001)
    current = 1e3 * reversed_p * np.gradient(1 - np.exp(-(grid / tc) ** m), grid)
    top = int(np.argmax(current))
    peak[case] = current[top]
    assert abs(grid[top] / tc - ((m - 1) / m) ** (1 / m)) < 1e-3
    print(f"{name[case]}: t0 = {tc:.1f} ns, "
          f"oldest radius at t0 = {np.sqrt(kappa*tc):.1f} nm")
    print(f"  times to 1, 50, 90 %: {t1:.1f}, {t50:.1f}, {t90:.1f} ns")
    print(f"  largest current {peak[case]:.1f} A/cm2 at {grid[top]:.1f} ns")

# ---- sizes of neglected effects
print("Neglected effects, sized with rough inputs")
activation, spread = 2.0, 0.10                       # MV/cm, relative
z = np.linspace(-3, 3, 601)
share = np.exp(-z ** 2 / 2)
share /= share.sum()
factor = np.exp(-activation / field * (1 / (1 + spread * z) - 1))
print(f"Activation field {activation:.1f} MV/cm, Gaussian patch s.d. {100*spread:.0f} %")
for case in ("pre", "rate"):
    m = power_of[case]

    def unswitched(s):
        return np.sum(share * np.exp(-factor * s ** m))

    s10 = brentq(lambda s: unswitched(s) - 0.9, 1e-6, 100)
    s90 = brentq(lambda s: unswitched(s) - 0.1, 1e-6, 100)
    apparent = np.log(np.log(0.1) / np.log(0.9)) / np.log(s90 / s10)
    assert apparent < m
    print(f"  {name[case]}: apparent exponent {apparent:.2f} instead of {m}")

nucleus, forward = 5.0, 100.0                        # nm, nm/ns (= m/s)
delay = thickness / forward
print(f"Nucleus radius {nucleus:.0f} nm, wall speed there "
      f"{kappa/(2*nucleus):.1f} m/s")
print(f"Forward speed {forward:.0f} m/s, crossing delay {delay:.1f} ns")


def slope_at_one_percent(extended, low):
    t = brentq(lambda s: extended(s) + np.log(0.99), low, 1e4)
    eps = 1e-5
    return np.log(extended(t * (1 + eps)) / extended(t * (1 - eps))) / (2 * eps)


finite = {"pre": lambda t: np.pi * density * (kappa * t + nucleus ** 2),
          "rate": lambda t: np.pi * rate * (kappa * t * t / 2 + nucleus ** 2 * t)}
late = {"pre": lambda t: np.pi * density * kappa * (t - delay),
        "rate": lambda t: np.pi * rate * kappa * (t - delay) ** 2 / 2}
for case in ("pre", "rate"):
    print(f"  {name[case]}, exponent at 1 %: finite nucleus (own area counted as switched) "
          f"{slope_at_one_percent(finite[case], 1e-9):.2f}, "
          f"delay {slope_at_one_percent(late[case], delay):.2f}")

side = (np.arange(60) + 0.5) * pad / 60
mesh = np.array(np.meshgrid(side, side)).reshape(2, -1).T
flat = np.column_stack([mesh, np.zeros(len(mesh))])
print(f"Mean number of pre-existing nuclei on pad: {density*pad**2:.0f}")
print(f"Infinite film, fraction at t0: {1-np.exp(-1):.4f}")
for case in ("pre", "rate"):
    tc = t0[case]
    mean_count = pad ** 2 * (density if case == "pre" else rate * tc)
    fractions = []
    for _ in range(100):
        k = rng.poisson(mean_count)
        born = np.zeros(k) if case == "pre" else rng.random(k) * tc
        points = np.column_stack([rng.random((k, 2)) * pad, np.sqrt(kappa * born)])
        dist, _ = cKDTree(points).query(flat)
        fractions.append(np.mean(dist ** 2 < kappa * tc))
    assert np.mean(fractions) < 1 - np.exp(-1)
    print(f"  {name[case]}, finite pad: mean {np.mean(fractions):.3f}, "
          f"pad-to-pad scatter {np.std(fractions, ddof=1):.3f}")

resistance, permittivity = 50.0, 500.0               # ohm, relative
area_cm2 = (pad * 1e-7) ** 2
drop = max(peak.values()) * area_cm2 * resistance
capacitance = epsilon_0 * permittivity * (pad * 1e-9) ** 2 / (thickness * 1e-9)
print(f"Series {resistance:.0f} ohm: voltage drop {1e3*drop:.2f} mV")
print(f"Relative permittivity {permittivity:.0f}: "
      f"RC time constant {1e9*resistance*capacitance:.3f} ns")
heat_capacity, temperature = 2.7e6, 300.0            # J/(m3 K), K
warming = reversed_p * 1e-2 * field * 1e8 / heat_capacity
print(f"Heat capacity {heat_capacity/1e6:.1f} J/(cm3 K): "
      f"adiabatic warming {warming:.1f} K")
print(f"  resulting rise of kappa from {temperature:.0f} K: about "
      f"{100*activation/field*warming/temperature:.0f} %")
leakage, breakdown = 1e-4, 1.5                       # A/cm2, MV/cm
leaked = leakage * t0["rate"] * 1e-9 * 1e6
print(f"Leakage {leakage:.0e} A/cm2: charge by t0 {leaked:.1e} uC/cm2")
print(f"Breakdown field {breakdown:.1f} MV/cm: margin factor "
      f"{breakdown/field:.1f}")
print("PASS")
```

Output:

```
Sampled Avrami exponents, slope from 10 to 90 % switched
d=1 pre-existing: sampled 0.498, derived 0.5
d=1 constant rate: with phantoms 1.499, without 1.475, derived 1.5
d=1 c_d = 0.02226; lost fraction D at Xe=1: 0.0081
d=2 pre-existing: sampled 0.998, derived 1.0
d=2 constant rate: with phantoms 2.007, without 1.978, derived 2.0
d=2 c_d = 0.02083; lost fraction D at Xe=1: 0.0071
d=3 pre-existing: sampled 1.506, derived 1.5
d=3 constant rate: with phantoms 2.488, without 2.461, derived 2.5
d=3 c_d = 0.01477; lost fraction D at Xe=1: 0.0057
d=1, Xe=0.05: D/(c_1 Xe^2) = 0.927
Constant speed, d=1: 14429 phantoms, |D| below 1e-9: True
Film example (rough PZT-like values)
kappa = 20 nm2/ns; nuclei = 25 per um2
Nucleation rate = 40 per um2 per us
Thickness 100 nm, pad side 5 um
Field 0.3 MV/cm, voltage 3.0 V
Reversed polarization 60 uC/cm2
Pre-existing: t0 = 636.6 ns, oldest radius at t0 = 112.8 nm
  times to 1, 50, 90 %: 6.4, 441.3, 1465.9 ns
  largest current 94.2 A/cm2 at 0.0 ns
Constant rate: t0 = 892.1 ns, oldest radius at t0 = 133.6 nm
  times to 1, 50, 90 %: 89.4, 742.7, 1353.6 ns
  largest current 57.7 A/cm2 at 630.8 ns
Neglected effects, sized with rough inputs
Activation field 2.0 MV/cm, Gaussian patch s.d. 10 %
  Pre-existing: apparent exponent 0.87 instead of 1
  Constant rate: apparent exponent 1.74 instead of 2
Nucleus radius 5 nm, wall speed there 2.0 m/s
Forward speed 100 m/s, crossing delay 1.0 ns
  Pre-existing, exponent at 1 %: finite nucleus (own area counted as switched) 0.80, delay 1.16
  Constant rate, exponent at 1 %: finite nucleus (own area counted as switched) 1.97, delay 2.02
Mean number of pre-existing nuclei on pad: 625
Infinite film, fraction at t0: 0.6321
  Pre-existing, finite pad: mean 0.624, pad-to-pad scatter 0.016
  Constant rate, finite pad: mean 0.626, pad-to-pad scatter 0.015
Series 50 ohm: voltage drop 1.18 mV
Relative permittivity 500: RC time constant 0.055 ns
Heat capacity 2.7 J/(cm3 K): adiabatic warming 6.7 K
  resulting rise of kappa from 300 K: about 15 %
Leakage 1e-04 A/cm2: charge by t0 8.9e-05 uC/cm2
Breakdown field 1.5 MV/cm: margin factor 5.0
PASS
```
